# Why free carriers close the LO-TO splitting and charged supercells overscreen

**Q:** I measure a lightly doped polar crystal and see a longitudinal optic (LO) mode well above the transverse one (TO). A calculation on a charged supercell puts the two almost together at long wavelength. Before we discuss carriers, what holds them apart?

**A:** A macroscopic electric field, which accompanies the longitudinal mode but not the transverse one. Take a cubic crystal with two atoms per cell of volume $\Omega$, reduced mass $M$, Born charges $\pm Z$, and clamped-ion dielectric constant $\varepsilon_\infty$. I use Hartree atomic units. The relative displacement $u$ obeys

$$M\ddot u=-M\omega_{TO}^2u+ZE .$$

Without retardation, $E$ is minus the gradient of a potential, so it points along the wavevector $q$. A transverse mode therefore has $E=0$ and frequency $\omega_{TO}$.

For a longitudinal mode, the displacement field is $D=\varepsilon_\infty E+4\pi Zu/\Omega$. With no free charge, $iqD=0$, hence $D=0$ and

$$E_0=-\frac{4\pi Z}{\varepsilon_\infty\Omega}u .$$

The field opposes the displacement. Inserting it, with $\ddot u=-\omega^2u$, and dividing by $-Mu$ gives

$$\omega_{LO}^2=\omega_{TO}^2+\Delta,\qquad \Delta=\frac{4\pi Z^2}{\varepsilon_\infty\Omega M}.$$

**Q:** Now add conduction electrons. Why do they matter most at small $q$?

**A:** Because a given field corresponds to a larger potential when the wave is longer. From $E=-iq\phi$ we get $\phi=iE/q$. The bound charge to be neutralized, $-iqZu/\Omega$, meanwhile shrinks with $q$. Long waves thus offer the carriers a large potential and ask them to cancel little charge, which favours screening as long as the carriers can follow the mode.

Suppose first that the carriers follow the ions adiabatically. An electron has charge $-1$, so its potential energy is $-\phi$. Constant electrochemical potential means $\delta\mu-\phi=0$, where $\mu$ is measured from the local band edge. For a slowly varying potential,

$$\delta n=\frac{dn}{d\mu}\phi ,$$

and the free charge density is $-\delta n$. Gauss's law becomes

$$iq\left(\varepsilon_\infty E+\frac{4\pi Z}{\Omega}u\right)
=-4\pi\frac{dn}{d\mu}\frac{iE}{q}.$$

Divide by $iq$ and collect the terms in $E$:

$$\varepsilon_\infty\left(1+\frac{q_s^2}{q^2}\right)E=-\frac{4\pi Z}{\Omega}u,
\qquad q_s^2=\frac{4\pi}{\varepsilon_\infty}\frac{dn}{d\mu}.$$

The field is the old one times a factor:

$$E=F(q)E_0,\qquad F(q)=\frac{1}{1+q_s^2/q^2}=\frac{q^2}{q^2+q_s^2}.$$

The restoring force from the field is reduced by the same factor, so

$$\omega_L^2(q)=\omega_{TO}^2+\Delta\,F(q).$$

$F$ multiplies the difference of squared frequencies, not the difference of frequencies. For $q\ll q_s$ the remaining difference is $\Delta q^2/q_s^2$; for $q\gg q_s$ it returns to $\Delta$. The longitudinal mode falls onto the transverse one, which had no macroscopic field to lose.

This assumes that doping leaves $Z$ and the short-range forces unchanged, and that $q$ is small on the scales of the Brillouin zone and of the carriers' own wavevectors. The latter scale is $2k_F$ in a degenerate gas, with $k_F$ the Fermi wavevector, and $\sqrt{2mk_BT}$ in a dilute warm gas of carriers of mass $m$.

**Q:** You treated the crystal as a continuum. Does the factor survive in a lattice?

**A:** It was tested on rigid ions in the CsCl structure interacting through a screened Coulomb potential and springs between neighbours, with the Coulomb forces summed in real space. For a screening wavevector of $0.3/a$, where $a$ is the lattice constant, and $q$ along a cube axis up to $0.45/a$, the splitting of squares followed $F$ within 0.7% of its value. At $q=0$ the two modes coincided, and their squared frequency was within 0.5% of the unscreened transverse value.

**Q:** What sets $q_s$?

**A:** The number of states available at the Fermi level, or the density and temperature if the gas is dilute. For a parabolic band of mass $m$ at low temperature, $n=k_F^3/(3\pi^2)$ and $\mu=k_F^2/(2m)$. Therefore

$$\frac{dn}{d\mu}=\frac{dn/dk_F}{d\mu/dk_F}
=\frac{k_F^2/\pi^2}{k_F/m}=\frac{mk_F}{\pi^2},
\qquad q_s^2=\frac{4mk_F}{\pi\varepsilon_\infty}.$$

Since $k_F\propto n^{1/3}$, we have $q_s\propto n^{1/6}$. In a dilute warm gas, $n\propto e^{\mu/k_BT}$, so $dn/d\mu=n/(k_BT)$ and $q_s^2=4\pi n/(\varepsilon_\infty k_BT)$. These expressions neglect exchange and correlation among the carriers.

**Q:** Does every charged supercell contain such carriers?

**A:** No. The extra charge must partly fill a band. In a filled band, or a filled localized level in the gap, no state can change its occupation at small cost. The response then comes from transitions to other bands. Their matrix elements vanish as $q$, because the lattice-periodic parts of different bands are orthogonal at equal wavevector, so the density response goes as $q^2$. Multiplied by $4\pi/q^2$, it gives a constant, which belongs in $\varepsilon_\infty$.

A dimerized chain was used to test both cases. With a partly filled band, the response at small $q$ agreed with $dn/d\mu$, both being 1.290 in model units. With a filled band, doubling $q$ multiplied the response by 3.995, close to the expected four.

The uniform background that neutralizes a charged cell is rigid. It cannot screen anything.

**Q:** Then put one electron in the conduction band. How bad is it?

**A:** Take a model semiconductor with $\varepsilon_\infty=5$, $Z=2.5$, $\Omega=150$ bohr³, $M=18229$ electron masses, $m=0.3$ and $\omega_{TO}=0.0028$ hartree, or 76.2 meV. Then

$$\Delta=\frac{4\pi(2.5)^2}{5\times150\times18229}=5.745\times10^{-6}\ \text{hartree}^2,$$

$$\omega_{LO}=\sqrt{(0.0028)^2+5.745\times10^{-6}}=0.00369\ \text{hartree},$$

which is 100.3 meV.

A cubic cell of 216 atoms has volume $108\times150=16200$ bohr³. One carrier in it means $n=1/16200=6.17\times10^{-5}$ bohr⁻³, or $4.2\times10^{20}$ cm⁻³. With both spin states equally occupied, $k_F=0.1223$ bohr⁻¹ and

$$q_s^2=\frac{4\times0.3\times0.1223}{5\pi}=0.00934\ \text{bohr}^{-2},
\qquad q_s=0.097\ \text{bohr}^{-1}.$$

The Fermi level then lies 0.68 eV above the band edge, where a real band need not be a single parabolic valley, so these numbers belong to the model; a band that flattens with energy gives a larger $q_s$. Compare a crystal doped to $10^{17}$ cm⁻³ at 300 K, for which $q_s=0.0062$ bohr⁻¹. At $q=0.03$ bohr⁻¹,

$$F_{\rm cell}=\frac{0.0009}{0.0009+0.00934}=0.088,$$

$$F_{\rm light}=\frac{0.0009}{0.0009+0.0000389}=0.959.$$

Provided its k-point mesh is fine enough to resolve the Fermi surface, the supercell has lost 91% of the splitting of squares, the lightly doped crystal 4% in the same static treatment. If the supercell calculation is spin-polarized and its one carrier occupies a single spin channel, $q_s$ falls to 0.077 bohr⁻¹ and the loss is 87%. With both spin states equally occupied, the formula gives longitudinal frequencies of 78.6 meV for the supercell and 99.4 meV for the lightly doped crystal. For the light doping $\sqrt{2mk_BT}=0.024$ bohr⁻¹, so this $q$ is not small for its carriers; their static response is then weaker than $dn/d\mu$, and the 4% is an overestimate. The electric potential of the mode, $\phi=iE/q$, is also multiplied by $F$ at fixed displacement, so the supercell underestimates the long-range coupling of electrons to this mode as well.

**Q:** Does this spoil every wavevector I can extract from the cell?

**A:** No. The smallest nonzero wavevector commensurate with this cell is $2\pi/L=0.248$ bohr⁻¹, where $L$ is its edge. There the small-$q$ formula gives $F=0.87$, but it is being used slightly beyond $2k_F=0.245$ bohr⁻¹. The static Lindhard response, which keeps the wavevector dependence of the free-electron gas, gives 0.93. For a face-centred cubic lattice this $q$ is a third of the way to the zone boundary, so the factor should be read relative to the undoped splitting at the same $q$, which need not equal $\Delta$. The severe loss lies at smaller wavevectors, such as those sampled by linear response.

The point $q=0$ needs separate care. A calculation with a periodic potential has zero average field there. With $E=0$ in the equation of motion, even an insulator gives $\omega_{TO}$ for all three polarizations unless the missing field term is added. Absence of splitting at that one point therefore does not establish metallic screening.

**Q:** Could I simply use a larger cell?

**A:** It helps slowly, because $q_s\propto n^{1/6}$. With one carrier per cell, going from 64 to 8000 atoms lowers $q_s$ by $125^{1/6}\approx2.2$, from 0.118 to 0.053 bohr⁻¹. At $q=0.03$ bohr⁻¹, the small-$q$ formula for $F$ rises from 0.06 to 0.24. Reaching $10^{17}$ cm⁻³ with one carrier would take about $9\times10^5$ atoms. Even then, with low-temperature occupations, the degenerate formula gives $q_s=0.024$ bohr⁻¹, about four times the value at 300 K, so equal density does not mean equal screening at small $q$. Here $2k_F$ is only 0.015 bohr⁻¹, and well above it the cold gas screens far less than this $q_s$ suggests, so at $q=0.03$ bohr⁻¹ the cold and warm gases both leave the splitting nearly intact.

**Q:** My real carriers are not infinitely fast. Does your static formula apply to my sample?

**A:** Not at sufficiently small $q$. Let fields vary as $e^{i(qx-\omega t)}$ and neglect collisions. The force on an electron is $-E=iq\phi$. For velocity $v$ along $q$ and equilibrium occupation $f_0(\epsilon)$, with $\epsilon$ the band energy, the linear transport equation is

$$(-i\omega+iqv)\,\delta f+iqv\phi\frac{df_0}{d\epsilon}=0,$$

so

$$\delta f=\left(-\frac{df_0}{d\epsilon}\right)\frac{qv}{qv-\omega}\,\phi .$$

Summing over states replaces $q_s^2$ by $q_s^2R$, where $R$ is the average of $qv/(qv-\omega)$ with weight $-df_0/d\epsilon$. Fast carriers, $\omega\ll qv$, give $R\to1$ and the static result.

For slow carriers, expand in $qv/\omega$. The linear term averages to zero, leaving $R\approx-q^2\langle v^2\rangle/\omega^2$. In the degenerate gas, $\langle v^2\rangle=k_F^2/(3m^2)$, and

$$\frac{q_s^2R}{q^2}\approx-\frac{4mk_F}{\pi\varepsilon_\infty}\frac{k_F^2}{3m^2\omega^2}
=-\frac{4\pi n}{\varepsilon_\infty m\omega^2}
\equiv-\frac{\omega_p^2}{\omega^2},$$

where $k_F^3=3\pi^2n$ was used. The dilute gas gives the same limit, since there $\langle v^2\rangle=k_BT/m$ and $q_s^2=4\pi n/(\varepsilon_\infty k_BT)$.

At $q=0.03$ bohr⁻¹, evaluating $R$ at the static mode frequency gives $F=0.082-0.029i$ for the supercell. The strong screening survives, and the negative imaginary part means damping. For light doping, $F\approx1.01-0.01i$, a rough value because $q$ is not small for these carriers. They are too slow to screen and slightly enhance the field.

**Q:** So what happens at $q=0$?

**A:** All carriers are then in the slow limit, and $F=1/(1-\omega_p^2/\omega^2)=\omega^2/(\omega^2-\omega_p^2)$. Putting this into $\omega^2=\omega_{TO}^2+\Delta F$ gives

$$(\omega^2-\omega_{TO}^2)(\omega^2-\omega_p^2)=\Delta\,\omega^2 .$$

There are two coupled modes. If $\omega_p\gg\omega_{LO}$, the lower one has $\omega^2-\omega_p^2\approx-\omega_p^2$, so

$$\omega^2\approx\omega_{TO}^2-\Delta\frac{\omega_{TO}^2}{\omega_p^2}.$$

It lies just below the transverse mode. If $\omega_p\ll\omega_{LO}$, then $F\approx1$ for the upper mode, which stays near $\omega_{LO}$.

The supercell has $\omega_p=619$ meV and a lower mode at 75.8 meV, against $\omega_{TO}=76.2$ meV. The light doping has $\omega_p=9.6$ meV and an upper mode at 100.5 meV, against $\omega_{LO}=100.3$ meV. Your sample keeps its LO mode in this model, while the supercell describes a heavily doped crystal, for which closing is the proper response.

**Q:** What should I ask my colleague to calculate instead?

**A:** Obtain $Z$, $\varepsilon_\infty$ and the short-range forces from the undoped insulator, and include the field term with $F=1$. Then add the carriers at your density and temperature, through $q_s^2R(q,\omega)$ where $q$ is well below the carriers' own wavevectors, and through the frequency-dependent Lindhard response otherwise. Both neglect collisions; if $\omega_p$ is comparable to the phonon frequencies and the mobility is low, carrier scattering shifts and damps the coupled modes and must be added. If doping changes the bonding or the Born charges appreciably, those changes need a separate calculation, since $F$ describes the macroscopic field alone. The numerical output below gives the remaining wavevectors and cell sizes.

## Computed results

```
Lattice test, kappa*a = 0.3 ; columns q*a, F from sum, F formula
  0.05  0.0270  0.0270
  0.10  0.0998  0.1000
  0.20  0.3068  0.3077
  0.30  0.4979  0.5000
  0.45  0.6876  0.6923
largest relative deviation of F: 0.0068
q=0 optic w^2 vs unscreened TO, relative: 0.0041
Chain, partly filled: response 1.2903, dn/dmu 1.2903 (model units)
Chain, filled: response at q 3.445e-04, at 2q 1.376e-03, ratio 3.995
Model: eps 5.0, Z 2.5, volume 150 bohr^3, band mass 0.3 m_e
ion reduced mass: 18228.9 m_e
w_LO^2 - w_TO^2: 5.7447e-06 hartree^2
w_TO: 0.00280 hartree = 76.19 meV
w_LO: 0.00369 hartree = 100.29 meV
Supercell: 216 atoms, volume 16200 bohr^3, edge 25.303 bohr
n: 6.1728e-05 bohr^-3 = 4.166e+20 cm^-3
k_F: 0.1223 bohr^-1; Fermi energy: 0.0249 hartree
q_s^2: 0.00934 bohr^-2; q_s: 0.0966 bohr^-1
first supercell wavevector 2pi/L: 0.2483 bohr^-1
Columns q (bohr^-1), F small-q form, F Lindhard, w_L Lindhard (meV)
  0.0100  0.0106  0.0106  76.49
  0.0300  0.0879  0.0883  78.62
  0.1000  0.5171  0.5319  89.82
  0.2483  0.8684  0.9345  98.90
Light doping: n 1.4818e-08 bohr^-3 = 1.0e+17 cm^-3, kT 9.5004e-04 hartree
q_s^2: 3.8868e-05 bohr^-2 (dilute formula 3.9201e-05)
q_s: 0.00623 bohr^-1
Columns q (bohr^-1), static F, static w_L (meV), light doping
  0.0100  0.7201  94.17
  0.0300  0.9586  99.41
  0.1000  0.9961  100.21
At q = 0.03 bohr^-1, finite-frequency F:
  supercell: w/(v_F q) 0.236, Re F 0.0822, Im F -0.0294
  light: w/(v_th q) 2.164, Re F 1.0123, Im F -0.0115
q = 0 coupled modes (meV): plasma, lower, upper
  supercell: 618.80  75.77  622.28
  light: 9.59  7.27  100.49
One carrier per cell: atoms, n (cm^-3), q_s (bohr^-1), F at q = 0.03
  64  1.41e+21  0.1184  0.0604
  216  4.17e+20  0.0966  0.0879
  1728  5.21e+19  0.0683  0.1616
  8000  1.12e+19  0.0529  0.2431
atoms per carrier at the light doping: 8.998e+05
```
